# Why the Most Stable Hafnia Phase Is Not the Densest

Squeeze a piece of hafnia, HfO$_2$, at room temperature. It starts in the monoclinic structure, the stable form at ambient conditions. At several gigapascals it can change to an orthorhombic structure with space group Pbca. Heat hafnia at ambient pressure instead, and near 2000 K it becomes tetragonal, shrinking as it does so. In both cases the crystal leaves its ambient ground state for a denser one. Why was the denser arrangement not preferred from the start?

The question rests on a reasonable belief: atoms in a solid attract one another, closer packing brings more attraction into play, and so the structure of lowest energy should be the most densely packed. Hafnia contradicts this. In round figures, the volume per formula unit is 35 Å$^3$ for the monoclinic phase and 33 Å$^3$ for both the Pbca and the tetragonal phases. These are rough material values, taken here as inputs. All three phases have the same composition, so volume per formula unit ranks their mass densities directly: about 10.0 g/cm$^3$ for monoclinic and 10.6 g/cm$^3$ for the other two.

Rounding does not affect the claim. A volume rounded to 35 lies between 34.5 and 35.5, and one rounded to 33 lies between 32.5 and 33.5, so the monoclinic phase remains the bulkier by at least 1 Å$^3$. The same figures cannot say which of Pbca and tetragonal is denser.

## What the packing argument leaves out

The belief treats ions as hard balls whose separation is fixed by contact. Real ions repel over a finite range, and adding neighbours changes the bond length. A simple ionic crystal AB shows the consequence. It is a counterexample to the general rule, not a model of hafnia.

Let $R$ be the nearest-neighbour distance, $z$ the number of nearest neighbours, and $\alpha$ the Madelung constant, which collects the Coulomb sum over the whole lattice. In units where the Coulomb energy of two neighbouring ions has magnitude $1/R$, take the energy per formula unit as

$$E(R)=-\frac{\alpha}{R}+\frac{zb}{R^n}.$$

The second term is a repulsion between nearest neighbours, with the same $b$ and $n$ in both structures to be compared. At the minimum,

$$\frac{dE}{dR}=\frac{\alpha}{R^2}-\frac{nzb}{R^{n+1}}=0
\quad\Longrightarrow\quad R^{n-1}=\frac{nzb}{\alpha}.$$

This condition also gives $zb/R^n=\alpha/(nR)$. Putting that into the energy yields

$$E_{\min}=-\frac{\alpha}{R}\left(1-\frac1n\right).$$

Compare the rock-salt structure, with $z=6$ and $\alpha_6=1.74756$, with the CsCl structure, with $z=8$ and $\alpha_8=1.76267$. Their bond lengths are in the ratio

$$\frac{R_8}{R_6}=\left(\frac{8}{6}\,\frac{\alpha_6}{\alpha_8}\right)^{1/(n-1)},$$

which is 1.0355 for $n=9$. The two extra neighbours push every bond out by about 3.5 %. The ratio of binding energies is then

$$\frac{|E_8|}{|E_6|}=\frac{\alpha_8/\alpha_6}{R_8/R_6}=\frac{1.0086}{1.0355}=0.974.$$

The CsCl structure is bound 2.6 % less strongly. Is it still the denser one? Rock salt occupies $2R_6^3$ per formula unit. In CsCl the nearest-neighbour distance is half the body diagonal of the cube, so the cube edge is $2R_8/\sqrt3$ and the volume is $8R_8^3/(3\sqrt3)$. The volume ratio is

$$\frac{V_8}{V_6}=\frac{4}{3\sqrt3}\,(1.0355)^3=0.855.$$

The denser structure, by a wide margin, has the higher energy.

The same formulas show when the belief would succeed. CsCl wins if $\alpha_8/\alpha_6>R_8/R_6$. Taking logarithms, and noting that $\ln(\alpha_8/\alpha_6)$ is positive, turns this into

$$n>1+\frac{\ln[(8/6)(\alpha_6/\alpha_8)]}{\ln(\alpha_8/\alpha_6)}=33.4.$$

Such a steep repulsion is close to contact between hard spheres. As $n\to\infty$ the bond lengths become equal, and the larger Madelung constant decides. In this model, and for this pair of structures, the intuition about packing therefore holds only when bonds can barely stretch to make room for extra neighbours. Attractions left out here, such as dispersion forces, also favour CsCl, but they must be strong to tip the balance: an equal $r^{-6}$ attraction between all pairs has to supply about 15 % of the binding energy at $n=9$, and about a third if like ions repel with the same $b$.

Hafnia has directional distortions and several bond lengths, which this model lacks. Nor does a count of neighbours settle its densities: hafnium has seven oxygen neighbours in both the monoclinic and Pbca phases, yet their volumes differ by at least 1 Å$^3$.

## Where density does enter

At zero temperature and zero pressure, and with zero-point vibration left out, the stable phase is the one whose curve $E(V)$ has the lowest minimum. The volume at which that minimum lies does not enter the comparison. At pressure $P$ the quantity to compare is the enthalpy,

$$H(P)=\min_V\,[E(V)+PV].$$

Let $V(P)$ be the minimizing volume, so that $E'(V)+P=0$. Differentiating $H=E(V(P))+PV(P)$ gives

$$\frac{dH}{dP}=[E'(V)+P]\frac{dV}{dP}+V=V.$$

Volume is thus the slope of enthalpy against pressure. A bulky phase may start lowest, but for as long as it stays the bulkiest its enthalpy rises fastest.

Atmospheric pressure is about $10^{-4}$ GPa, and 1 GPa Å$^3$ equals 6.242 meV. The 2 Å$^3$ difference between the phases is then worth about $2\times10^{-4}\times6.242\approx0.001$ meV per formula unit. Ambient pressure gives density practically no say.

Now label the monoclinic phase m and the Pbca phase o, and suppose that their enthalpies become equal at a pressure $P_t$. Integrating $dH/dP=V$ for each phase from zero to $P_t$, and subtracting, gives

$$E_o-E_m=\int_0^{P_t}(V_m-V_o)\,dP.$$

The left side is positive because monoclinic has the lower energy. Averaged over the pressure range, its volume must therefore be the larger. A ground state that was also the denser phase at every pressure would never give way to the other under compression. The transition from monoclinic to Pbca therefore shows that monoclinic is the bulkier phase on average over that range. It does not by itself fix the order at zero pressure, since a much softer phase can start slightly bulkier and overtake; for hafnia the ambient volumes settle that order.

At the transition itself, $H_o-H_m$ passes from positive to negative as pressure rises. Its slope there is $V_o-V_m$, so for a crossing with nonzero slope the new phase is the denser one.

## The size of the pressure effect

How far each phase shrinks under pressure depends on its compressibility. Let the bulk modulus $B=-V\,dP/dV$ grow linearly with pressure, $B=B_0+B'P$. Separating variables,

$$\frac{dP}{B_0+B'P}=-\frac{dV}{V}
\quad\Longrightarrow\quad
V(P)=V_0\left(1+\frac{B'P}{B_0}\right)^{-1/B'}.$$

Integrating this volume over pressure gives

$$H(P)=E_0+\frac{B_0V_0}{B'-1}\left[\left(1+\frac{B'P}{B_0}\right)^{1-1/B'}-1\right].$$

For pressures well below $B_0$, the volume is approximately $V_0(1-P/B_0)$, and so

$$H(P)\approx E_0+PV_0-\frac{P^2V_0}{2B_0}.$$

Take Pbca to lie 30 meV per formula unit above monoclinic, with bulk moduli of 220 and 200 GPa respectively and $B'=4$ for both. The energy is a rough figure at the low end of density-functional results, which depend on the functional and on which Pbca structure is meant and reach about 70 meV; the moduli are also rough. Leaving out compression,

$$P_t\approx\frac{E_o-E_m}{V_m-V_o}
=\frac{30/6.242}{2}\ \text{GPa}=2.40\ \text{GPa}.$$

To include compression, write $P_t$ in GPa. The values of $V_0/B_0$ are $35/200=0.175$ and $33/220=0.150$ Å$^3$/GPa, and half their difference is 0.0125. Equal enthalpies then require

$$4.806-2P_t+0.0125P_t^2=0,$$

whose smaller root is 2.44 GPa. The full expression for $H$ gives the same value to this precision.

At that pressure the volumes are 34.59 and 32.64 Å$^3$. The gap has shrunk from 2.00 to 1.94 Å$^3$, so compressibility hardly alters the comparison. The integral relation can be read off as well: 30 meV is 4.81 GPa Å$^3$, which divided by 2.44 GPa gives a mean gap of 1.97 Å$^3$, between the two end values.

The transition pressure is much less certain than the sign of the volume gap, because it is a small energy divided by a small volume difference. Let each volume move by up to 0.5 Å$^3$, its rounding error, and let the energy move by up to 10 meV, with the moduli fixed. The pressure then spreads from 1.1 to 6.8 GPa. This is not a bound: measured cells, about 34.6 and 33.1 Å$^3$, give 3.4 GPa with 30 meV and about 8 GPa with 70 meV. The 10 meV is a chosen allowance for uncertainty, wider than rounding to the nearest 10 meV would give, although the numerical output lists it under "input rounding".

Vibrations add to the doubt. Give each formula unit nine vibrational modes, three for each of its three atoms, and let each have a quantum of 50 meV in the monoclinic phase, an assumed round value. If the mode frequencies of Pbca differed from these by 2 %, the free-energy gap at 300 K would shift by about 6 meV and the transition by about 0.5 GPa. Measured transformations can also be delayed by slow kinetics. The value 2.4 GPa is therefore an estimate of scale.

## Heating can also favour a denser phase

The tetragonal phase tests a related intuition, that a phase favoured by heat should be the roomier one. Take its energy to be 150 meV above monoclinic, again a rough figure. Heat favours it if its vibrations are softer, since softer modes carry more entropy.

Keep the nine modes per formula unit, all with the same angular frequency $\omega$ within a phase. Their free energy is

$$F_{\rm vib}=9k_BT\ln\left[2\sinh\frac{\hbar\omega}{2k_BT}\right].$$

When $k_BT$ is large compared with $\hbar\omega$, the hyperbolic sine can be replaced by its argument. The free-energy difference between tetragonal (t) and monoclinic is then

$$\Delta F\approx\Delta E-9k_BT\ln\frac{\omega_m}{\omega_t}.$$

Setting this to zero at 2000 K, where $k_BT\approx172$ meV, gives $\ln(\omega_m/\omega_t)\approx150/(9\times172)=0.097$, a frequency ratio of about 1.10. The full formula, with the monoclinic quantum of 50 meV, also gives 1.10. The transition temperature has been put in here, not predicted. What the model shows is that tetragonal modes about 9 % softer than the monoclinic ones are enough to pay for 150 meV.

The resulting entropy difference is $\Delta S=S_t-S_m=0.0741$ meV/K. Along the boundary between the phases their Gibbs energies stay equal, so $\Delta V\,dP-\Delta S\,dT=0$, and

$$\frac{dT}{dP}=\frac{V_t-V_m}{S_t-S_m}
=\frac{-2\times6.242}{0.0741}\approx-170\ \text{K/GPa}.$$

The slope is negative because the tetragonal phase has the smaller volume and the larger entropy. Pressure and heat both favour it over monoclinic. The magnitudes are rough: the model's latent heat, $T\Delta S\approx148$ meV, exceeds the calorimetric value of about 8 kJ/mol (roughly 90 meV), and the measured volume drop at the transition is nearer 1 Å$^3$ than 2. Density does not fix vibrational entropy any more than it fixes energy.

This estimate leaves out thermal expansion: the model's volumes are those of its zero-temperature energy curves, and the same gap of 2 Å$^3$ is used at 2000 K. Suppose that the volumetric expansion coefficient of the tetragonal phase were larger by $10^{-5}$ K$^{-1}$, an assumed figure, over the whole range from 0 to 2000 K. The gap would fall to 1.34 Å$^3$ and the slope to about $-110$ K/GPa, with the entropy difference held fixed and the monoclinic volume kept at 35 Å$^3$. If monoclinic itself expands at 2 to $3\times10^{-5}$ K$^{-1}$, the figures become about 1.4 Å$^3$ and $-120$ K/GPa. The sign would survive, but the magnitude would drop by a third. A difference in expansion three times as large would close the gap and bring the slope to about zero.

## What this means for a memory capacitor

Ferroelectric hafnia capacitors use yet another structure, the polar orthorhombic phase Pca2$_1$. Its rough volume is 34 Å$^3$, and its energy is taken as 80 meV above monoclinic. It too is denser than the ground state. Could pressure make it the stable bulk phase? In this model it cannot between 0 and 10 GPa: Pbca starts 50 meV lower and is given the smaller volume, so it stays ahead. The two volumes are equal within rounding, and the margin rests on the energies: with equal volumes and Pbca at 70 meV, only about 6 meV would remain at 10 GPa. The still denser cotunnite phase, which matters at higher pressure, is left out.

An electric field helps the polar phase directly. For a fixed polarization of 50 µC/cm$^2$ fully aligned with a field of 3 MV/cm, the energy gained per formula unit is

$$P_{\rm el}\mathcal E V=(0.50\ \text{C/m}^2)(3\times10^8\ \text{V/m})(34\times10^{-30}\ \text{m}^3)=5.1\times10^{-21}\ \text{J},$$

or 32 meV. That is less than half of the 80 meV gap. Closing it would take 7.5 MV/cm, above the rough breakdown field of 5 MV/cm used here. A permittivity difference of 10 between the phases would change the balance at 3 MV/cm by less than 1 meV.

The polarization here is that of the polar phase itself, not an average over a film that may also contain non-polar grains. The estimate also assumes the most favourable orientation. If the polar axis of a grain makes an angle $\theta$ with the field, the gain is multiplied by $\cos\theta$: at 60° and 3 MV/cm it would be 16 meV, and closing the gap would take 15 MV/cm if the polarization stayed fixed and the phases had equal permittivities. At such high fields a permittivity difference would no longer be negligible. Misalignment therefore makes it harder for the field alone to close the gap. The conclusion that it cannot do so rests on the rough figure of 80 meV, which includes no vibrational term for the polar phase. At 5 MV/cm an aligned grain gains 53 meV, so a true gap smaller than that could be closed before breakdown.

Yet polar hafnia films exist. They need not be the unstressed, pure bulk crystals in equilibrium assumed so far. Consider stress first, through its effect on volume. Equal in-plane tensions of 1 GPa amount to a mean pressure of $-0.67$ GPa, which raises the polar phase by 4 meV relative to monoclinic, because tension favours the bulkier phase. This counts the volume change alone. The response to the shape of the strain is omitted; it may have either sign and may be larger than 4 meV, depending on film orientation. The monoclinic cell is sheared by about 9° and the polar cell is not; this matters little for films on the cell faces, but for {111} films it shifts the balance by roughly 10 meV per GPa, up or down according to the plane.

Surfaces can matter far more. A sphere of diameter $d$ has surface-to-volume ratio $6/d$, so a surface-energy difference $\Delta\gamma$ contributes $6V\Delta\gamma/d$ per formula unit. At 300 K the vibrational model puts tetragonal 122 meV above monoclinic. For a 10 nm grain, neglecting the small difference in surface area between the phases, the two become equal when

$$\Delta\gamma=\frac{(122\ \text{meV})(10\ \text{nm})}{6\times33\ \text{Å}^3}\approx1.0\ \text{J/m}^2,$$

with monoclinic having the more costly surface. The neglected area difference scales with the full surface energy and lowers this to about 0.85 J/m$^2$ for surfaces of 2 to 3 J/m$^2$. Taking the tetragonal energy as 90 meV, to match the measured latent heat, would give a 300 K gap near 73 meV and about 0.6 J/m$^2$. A difference of that size would cancel the entire bulk preference for monoclinic over tetragonal; whether a given film has it depends on its interfaces. This shows how large surface effects can be, but it does not by itself explain the polar phase, whose surface energy is not estimated here. Dopants, oxygen vacancies and the speed of transformation also influence which phase forms, and they are not sized here. The bulk ranking by itself does not predict the contents of a thin film, and neither does a ranking by density. The numerical output below gives the inputs and the remaining estimates.

## Computed values

```
Madelung constants, rock salt and CsCl: 1.74756, 1.76267
Ionic example repulsion exponent: 9
CsCl/rock-salt bond-length ratio: 1.0355
CsCl/rock-salt volume ratio: 0.8547
CsCl/rock-salt binding-energy ratio: 0.9741
Exponent above which CsCl wins: 33.4
Rough hafnia inputs per formula unit; density is derived:
monoclinic: E=0 meV, V=35 A^3, B=200 GPa, density=9.99 g/cm^3
Pbca: E=30 meV, V=33 A^3, B=220 GPa, density=10.59 g/cm^3
polar: E=80 meV, V=34 A^3, B=200 GPa, density=10.28 g/cm^3
tetragonal: E=150 meV, V=33 A^3, B=200 GPa, density=10.59 g/cm^3
Pressure derivative of bulk modulus, all phases: 4
Energy equivalent of 1 GPa A^3: 6.242 meV
m-Pbca pressure, linear estimate: 2.403 GPa
m-Pbca pressure, quadratic estimate: 2.440 GPa
m-Pbca pressure, full model: 2.439 GPa
m and Pbca volumes there: 34.586, 32.644 A^3
m-Pbca volume gap there: 1.942 A^3
Input rounding: volume +/-0.5 A^3, energy +/-10 meV
Resulting m-Pbca pressure range: 1.1 to 6.8 GPa
m-polar crossing, Pbca excluded: 13.2 GPa
m-tetragonal crossing at 0 K, Pbca excluded: 12.4 GPa
Random-phase test: 166 transitions, all to smaller volume
Input m-t temperature: 2000 K; m mode energy: 50 meV
m/t mode-frequency ratio: 1.1009
t-m entropy gap: 0.0741 meV/K = 0.859 k_B
m-t boundary slope at zero pressure: -169 K/GPa
t-m zero-point shift: -20.6 meV
t-m free-energy gap at 300 K: 121.6 meV
Polarization: 50 uC/cm^2; field: 3.0 MV/cm
Polar-phase field gain: 31.8 meV
Field needed to close polar-m gap: 7.5 MV/cm
Rough breakdown field used: 5.0 MV/cm
Dielectric contrast 10: shift 0.85 meV
Grain diameter: 10 nm; m-t surface-energy difference needed: 0.98 J/m^2
Biaxial tension: 1.0 GPa; mean pressure: -0.667 GPa
Tension raises Pbca-m gap by 8.3 meV
Tension raises polar-m gap by 4.2 meV
Assumed m-Pbca mode difference: 2 %
Its 300 K effect: 6.0 meV, 0.48 GPa
Assumed extra t expansion: 1.0e-05 1/K
m-t volume gap left at transition: 1.34 A^3
Boundary slope with that gap: -113 K/GPa
```
